# The Gygi-Baldereschi exchange correction and the Madelung potential: a program that tests the result

```python
"""Gygi-Baldereschi correction and the Madelung potential (Hartree atomic units).
Tests: (1) Fourier transforms of the Gaussian-damped kernel by quadrature;
(2) chi(alpha) - sum erfc = v_M, with v_M from an Ewald-free real-space sum;
(3) the periodic fcc auxiliary function gives v_M + O(1/N_k);
(4) a plane-wave model insulator: errors n^-1, n^-3, n^-5 against exact exchange."""
import numpy as np
from scipy.integrate import quad
from scipy.special import erf, erfc, gamma
from scipy.constants import physical_constants as pc

pi = np.pi
BOHR = pc['Bohr radius'][0] * 1e10
HA = pc['Hartree energy in eV'][0]

def grid(r):
    return np.stack(np.meshgrid(r, r, r, indexing='ij'), -1).reshape(-1, 3).astype(float)

def gauss(n, lo, hi):
    x, w = np.polynomial.legendre.leggauss(n)
    return lo + (hi - lo) * (x + 1) / 2, w * (hi - lo) / 2

def chi0(avec, n, alpha, shift=0.0):
    """GB term without the Q=0 remainder, summed over k-k'+G for one fixed k."""
    b = 2 * pi * np.linalg.inv(avec).T
    m = int(np.ceil(6.1 / np.sqrt(alpha) * np.linalg.norm(avec, axis=1).max() / (2 * pi))) + 1
    G = grid(np.arange(-m, m + 1)) @ b
    k = ((grid(np.arange(n)) + shift) / n) @ b
    tot = 0.0
    for kp in k:
        q2 = ((k[len(k) // 3] - kp + G) ** 2).sum(1)
        q2 = q2[q2 > 1e-16]
        tot += (np.exp(-alpha * q2) / q2).sum()
    return 1 / np.sqrt(pi * alpha) - 4 * pi * tot / (n ** 3 * abs(np.linalg.det(avec)))

def images(svec, alpha):
    b = 2 * pi * np.linalg.inv(svec).T
    m = int(np.ceil(13 * np.sqrt(alpha) * np.linalg.norm(b, axis=1).max() / (2 * pi))) + 1
    r = np.linalg.norm(grid(np.arange(-m, m + 1)) @ svec, axis=1)
    r = r[r > 1e-9]
    return (erfc(r / (2 * np.sqrt(alpha))) / r).sum()

def chi_small_alpha(svec):
    alpha = (np.linalg.norm(svec, axis=1).min() / 14) ** 2   # images ~ erfc(7)
    return chi0(svec, 1, alpha) + 4 * pi * alpha / abs(np.linalg.det(svec))

def box(a, b, c):
    """Integral of 1/r over the box [-a,a]x[-b,b]x[-c,c]."""
    d = np.sqrt(a * a + b * b + c * c)
    return 8 * sum(y * z * np.arcsinh(x / np.hypot(y, z)) - x * x / 2 * np.arctan(y * z / (x * d))
                   for x, y, z in ((a, b, c), (b, c, a), (c, a, b)))

def madelung_direct(subs):
    """v_M * a: point charges minus uniform cubes, mean potential pi/6 removed per sublattice."""
    Ms = np.array([8, 11, 15, 20, 28, 40])
    vals = []
    for M in Ms:
        v = 0.0
        for s in subs:
            ax = [np.arange(-M, M) + .5 if h else np.arange(-M, M + 1.) for h in s]
            r = np.sqrt(ax[0][:, None, None] ** 2 + ax[1][None, :, None] ** 2 + ax[2][None, None, :] ** 2).ravel()
            v += (1 / r[r > 0]).sum() - box(*[len(x) / 2 for x in ax]) - pi / 6
        vals.append(-v)
    return np.linalg.solve(np.array([(10. / Ms) ** p for p in (0, 2, 3, 4, 5, 6)]).T, vals)[0]

# (1) transforms
for al in (0.7, 4.0):
    assert abs(2 / pi * quad(lambda q: np.exp(-al * q * q), 0, 12)[0] - 1 / np.sqrt(pi * al)) < 1e-9
    for r in (0.5, 3.0):
        ft = 2 / pi * quad(lambda q: np.exp(-al * q * q) * np.sinc(q * r / pi), 0, 12, limit=200)[0]
        assert abs(ft - erf(r / (2 * np.sqrt(al))) / r) < 1e-9
    q0 = quad(lambda r: 4 * pi * r * erfc(r / (2 * np.sqrt(al))), 0, 40)[0]
    assert abs(q0 - 4 * pi * al) < 1e-7

# (2) identity with the Madelung potential
FCC = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0.]])
Msc = madelung_direct([(0, 0, 0)])
Mfcc = madelung_direct([(0, 0, 0), (1, 1, 0), (1, 0, 1), (0, 1, 1)])
csc, cfcc = chi_small_alpha(np.eye(3)), chi_small_alpha(FCC)
assert abs(Msc - csc) < 1e-6 and abs(Mfcc - cfcc) < 1e-6   # limited by the extrapolation
print(f"1 bohr = {BOHR:.6f} A, 1 Ha = {HA:.6f} eV")
print(f"v_M*a sc : real-space {Msc:.7f}, Gaussian chi {csc:.7f}")
print(f"v_M*a fcc: real-space {Mfcc:.7f}, Gaussian chi {cfcc:.7f}")
aA, Ne = 6.48, 8
a = aA / BOHR
av, Om = a * FCC, a ** 3 / 4
print(f"fcc input a = {aA} A = {a:.5f} bohr, Omega = {Om:.3f} bohr^3, N_e = {Ne}")
n = 4
V = n ** 3 * Om
vM = cfcc / (n * a)
print(f"n=4: V = {V:.2f} bohr^3, L_min = {n*a/np.sqrt(2):.4f} bohr, v_M = {vM:.8f} Ha = {vM*HA:.5f} eV")
print("alpha(bohr^2) 1/sqrt(pi a)  recip sum  chi0  4pi a/V  chi  images  (Ha)")
for al in (4., 16., 36., 64.):
    c0 = chi0(av, n, al, shift=0.5)
    lin, im, s0 = 4 * pi * al / V, images(n * av, al), 1 / np.sqrt(pi * al)
    assert abs(c0 + lin - im - Mfcc / (n * a)) < 1e-7
    assert abs(c0 + lin - im - vM) < 1e-11
    print(f"{al:4.0f} {s0:.8f} {s0-c0:.8f} {c0:.8f} {lin:.8f} {c0+lin:.8f} {im:.3e}")

# (3) periodic fcc auxiliary function; zone average with one integral done analytically
s, ws = gauss(60, 0, pi)
t, wt = gauss(60, 0, 1)
u, v = np.outer(s, t) / 2, np.outer(s, 1 - t) / 2
den = 16 * (np.sin(u) ** 2 + np.cos(u) ** 2 * np.sin(v) ** 2) * (1 - (np.sin(u) * np.sin(v)) ** 2)
W = 2 / pi ** 2 * (ws * s) @ (1 / np.sqrt(den)) @ wt
assert abs(W - 3 * gamma(1 / 3) ** 6 / (2 ** (14 / 3) * pi ** 4)) < 1e-12
print(f"zone average of 1/(3 - sum cos cos) = {W:.8f}")

def chi_per(n):
    c = np.cos(pi * (grid(np.arange(n))[1:] / n) @ np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1.]]))
    d = 3 - c[:, 0] * c[:, 1] - c[:, 1] * c[:, 2] - c[:, 2] * c[:, 0]
    return 4 * pi / Om * (a / 2) ** 2 * (W - (1 / d).sum() / n ** 3)

cs = [(chi_per(m) - cfcc / (m * a)) * m ** 3 * Om / (4 * pi * (a / 2) ** 2) for m in (16, 32, 64)]
assert abs(cs[2] - cs[1]) < 0.01 * abs(cs[2]) and abs(cs[1] - cs[0]) > 3 * abs(cs[2] - cs[1])
print("(chi_per - v_M) V/(4pi (a/2)^2), n=16,32,64: " + " ".join(f"{c:.6f}" for c in cs))
print("n  chi(alpha=4) Ha  chi eV  chi/4 eV  dE_x eV/cell  chi_per eV  chi_per-v_M eV")
for m in (2, 4, 6, 8):
    ch = chi0(av, m, 4.0) + 16 * pi / (m ** 3 * Om)
    assert abs(ch - Mfcc / (m * a)) < 1e-7
    cp = chi_per(m)
    print(f"{m} {ch:.7f} {ch*HA:.4f} {ch*HA/4:.4f} {-Ne*ch*HA/2:.4f} {cp*HA:.4f} {(cp-cfcc/(m*a))*HA:.5f}")

# (4) separable model insulator, lowest band filled
am, V0, NG, GM = 6.0, 0.5, 12, 7
g = 2 * pi / am

def pair_weight(n):
    """k-averaged |rho(Q)|^2 at Q = g*i/n, i=0..n*GM; k.p spread; energies of the two lowest bands."""
    Gs = np.arange(-NG, NG + 1)
    off = -V0 / 2 * (np.eye(len(Gs), k=1) + np.eye(len(Gs), k=-1))
    C, E, sp = [], [], 0.0
    for j in range(n):
        p = g * (j / n + Gs)
        e, U = np.linalg.eigh(np.diag(p * p / 2) + off)
        C.append(U[:, 0]); E.append(e[:2])
        sp += ((U[:, 1:].T @ (p * U[:, 0])) ** 2 / (e[1:] - e[0]) ** 2).sum() / n
    C = np.array(C)
    P = np.pad(C, ((0, 0), (GM + 1, GM + 1)))
    A = np.zeros(n * GM + 1)
    dj = np.arange(n)[:, None] - np.arange(n)[None, :]
    for G0 in range(-1, GM + 2):
        rho = C @ P[:, GM + 1 - G0:GM + 1 - G0 + len(Gs)].T
        idx = dj + n * G0
        ok = (idx >= 0) & (idx <= n * GM)
        np.add.at(A, idx[ok], rho[ok] ** 2 / n)
    return A, sp, np.array(E)

nr = 32
A, spread, E = pair_weight(nr)
gap = E[:, 1].min() + 2 * E[:, 0].min() - 3 * E[:, 0].max()
h = g / nr
fd = (4 * (1 - A[1]) / h ** 2 - (1 - A[2]) / (2 * h) ** 2) / 3
assert gap > 0 and abs(A[0] - 1) < 1e-12 and abs(fd / spread - 1) < 1e-4
Q = h * np.arange(len(A))
wA = A * np.where(Q > 0, 2., 1.) / (nr * am)
dx = nr * am / (2 * len(A) - 1)
x = dx * np.arange(-len(A) + 1, len(A))
hole = np.cos(np.outer(x, Q)) @ wA                    # 1D exchange hole in real space
tt, w = gauss(60, 0, 1)
J = 4 * pi * (w @ (np.exp(-np.outer(tt, Q * Q)) @ wA) ** 3          # t < 1 in Q space
              + 2 * (4 * pi) ** -1.5 * w @ (np.exp(-np.outer(tt ** 2, x * x) / 4) @ hole * dx) ** 3)
print(f"model input a = {am} bohr, V0 = {V0} Ha; 3D gap = {gap:.5f} Ha")
print(f"-A2: k.p {spread:.6f}, finite difference {fd:.6f} bohr^2")
print(f"exact exchange per electron = {-J/2:.9f} Ha")
print("n  v_M  errors of E_x per electron (Ha): bare, +chi, predicted -2pi|A2|/V, +chi+A2")
err = {}
for m in (4, 6, 12, 24):
    Am = pair_weight(m)[0]
    q2 = (g / m * np.arange(len(Am))) ** 2
    wm = Am * np.where(q2 > 0, 2., 1.)
    D = q2[:, None, None] + q2[None, :, None] + q2[None, None, :]
    D[0, 0, 0] = np.inf
    Vm = (m * am) ** 3
    S = 4 * pi / Vm * (wm[:, None, None] * wm[None, :, None] * wm[None, None, :] / D).sum()
    ch, pred = csc / (m * am), -2 * pi * spread / Vm
    err[m] = (-(S - J) / 2, -(S + ch - J) / 2, pred, -(S + ch - J) / 2 - pred)
    print(f"{m:2d} {ch:.7f} " + " ".join(f"{e:.4e}" for e in err[m]))
r1, r3, r5 = (err[12][i] / err[24][i] for i in (0, 1, 3))
print(f"error ratios n=12/n=24: {r1:.3f} {r3:.3f} {r5:.2f} (expected 2, 8, 32)")
assert abs(r1 - 2) < 0.05 and abs(r3 - 8) < 0.3 and 26 < r5 < 38
assert abs(err[24][1] / err[24][2] - 1) < 0.01
print("ALL CHECKS PASSED")
```

Running it gives:

```
1 bohr = 0.529177 A, 1 Ha = 27.211386 eV
v_M*a sc : real-space 2.8372975, Gaussian chi 2.8372975
v_M*a fcc: real-space 4.5848621, Gaussian chi 4.5848621
fcc input a = 6.48 A = 12.24543 bohr, Omega = 459.052 bohr^3, N_e = 8
n=4: V = 29379.31 bohr^3, L_min = 34.6353 bohr, v_M = 0.09360357 Ha = 2.54708 eV
alpha(bohr^2) 1/sqrt(pi a)  recip sum  chi0  4pi a/V  chi  images  (Ha)
   4 0.28209479 0.19020214 0.09189266 0.00171091 0.09360357 6.158e-35
  16 0.14104740 0.05428748 0.08675991 0.00684366 0.09360357 3.187e-10
  36 0.09403160 0.01581077 0.07822082 0.01539823 0.09361905 1.548e-05
  64 0.07052370 0.00352948 0.06699421 0.02737463 0.09436884 7.653e-04
zone average of 1/(3 - sum cos cos) = 0.44822039
(chi_per - v_M) V/(4pi (a/2)^2), n=16,32,64: 0.086618 0.087107 0.087228
n  chi(alpha=4) Ha  chi eV  chi/4 eV  dE_x eV/cell  chi_per eV  chi_per-v_M eV
2 0.1872071 5.0942 1.2735 -20.3767 5.2443 0.15017
4 0.0936036 2.5471 0.6368 -10.1883 2.5797 0.03258
6 0.0624024 1.6981 0.4245 -6.7922 1.7087 0.01065
8 0.0468018 1.2735 0.3184 -5.0942 1.2782 0.00461
model input a = 6.0 bohr, V0 = 0.5 Ha; 3D gap = 0.43552 Ha
-A2: k.p 0.908918, finite difference 0.908916 bohr^2
exact exchange per electron = -0.303433104 Ha
n  v_M  errors of E_x per electron (Ha): bare, +chi, predicted -2pi|A2|/V, +chi+A2
 4 0.1182207 5.8690e-02 -4.2032e-04 -4.1311e-04 -7.2032e-06
 6 0.0788138 3.9284e-02 -1.2265e-04 -1.2240e-04 -2.4627e-07
12 0.0394069 1.9688e-02 -1.5307e-05 -1.5301e-05 -6.7905e-09
24 0.0197035 9.8498e-03 -1.9128e-06 -1.9126e-06 -2.1196e-10
error ratios n=12/n=24: 1.999 8.003 32.04 (expected 2, 8, 32)
ALL CHECKS PASSED
```
